# Massless shells never raise sorted phonon frequencies in a stable shell model: a program that tests the result

```python
# Result under test: for harmonic energy 1/2 (u,s)^T [[A,B],[B^T,C]] (u,s) with
# massive cores u, massless shells s and C > 0, the core force matrix is
# Phi = A - B C^-1 B^T, and its sorted squared frequencies never exceed those
# of A (shells frozen in space) or of the rigid-ion matrix (shells on cores).
# Example: rocksalt crystal, parameters in the rough regime of MgO.
# Units: eV, angstrom, atomic mass unit u, elementary charge; output in THz.
import numpy as np
from numpy.linalg import eigvalsh, eigh, inv, norm
from scipy.special import erf, erfc
from scipy.optimize import minimize
import scipy.constants as sc

KE = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10      # e^2/(4 pi eps0), eV angstrom
THZ = np.sqrt(sc.e / (1e-20 * sc.atomic_mass)) / (2 * np.pi) / 1e12
LATTICE = 4.2
BOND = LATTICE / 2
VOLUME = LATTICE**3 / 4                            # primitive cell
RANGE = 0.30                                       # decay length of repulsion
SPRING = 35.0                                      # oxygen core-shell spring
CHARGE = np.array([2.0, 0.5, -2.5])                # Mg core, O core, O shell
MASS = np.repeat([24.305, 15.999], 3)
ETA = 1.0                                          # Ewald splitting, 1/angstrom
I3 = np.eye(3)


def integer_grid(n):
    g = np.arange(-n, n + 1)
    return np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T


# ---------- nonlinear energy of the cubic cell (4 Mg, 4 O cores, 4 O shells)
corner = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)])
mg_int = corner[corner.sum(1) % 2 == 0]
ox_int = corner[corner.sum(1) % 2 == 1]
equilibrium = BOND * np.vstack([mg_int, ox_int, ox_int])
x_sign = (-1.0) ** np.concatenate([mg_int[:, 0], ox_int[:, 0], ox_int[:, 0]])
cell_charge = np.repeat(CHARGE, 4)
images = LATTICE * integer_grid(2)
home = int(np.argmin(norm(images, axis=1)))
own = np.eye(12, dtype=bool)
for m in range(4):
    own[4 + m, 8 + m] = own[8 + m, 4 + m] = True
cell_g = 2 * np.pi / LATTICE * integer_grid(8)
cell_g = cell_g[norm(cell_g, axis=1) > 1e-9]
cell_g2 = (cell_g**2).sum(1)
cell_weight = np.exp(-cell_g2 / (4 * ETA**2)) / cell_g2


def distances(pos):
    diff = pos[:, None, :] - pos[None, :, :]
    return norm(diff[None] + images[:, None, None, :], axis=-1)


def coulomb_energy(pos, dist):
    r = dist.copy()
    r[home][own] = np.inf
    pair = cell_charge[:, None] * cell_charge[None, :]
    real = 0.5 * np.sum(pair[None] * erfc(ETA * r) / r)
    structure = cell_charge @ np.exp(1j * pos @ cell_g.T)
    recip = 2 * np.pi / LATTICE**3 * np.sum(cell_weight * abs(structure)**2)
    self_term = ETA / np.sqrt(np.pi) * np.sum(cell_charge**2)
    d = norm(pos[4:8] - pos[8:12], axis=1)
    safe = np.where(d > 1e-9, d, 1.0)
    smooth = np.where(d > 1e-9, erf(ETA * safe) / safe, 2 * ETA / np.sqrt(np.pi))
    return KE * (real + recip - self_term - CHARGE[1] * CHARGE[2] * smooth.sum())


dist_eq = distances(equilibrium)
bonds = dist_eq[:, :4, 8:12] < 1.01 * BOND
assert bonds.sum() == 24
madelung = -coulomb_energy(equilibrium, dist_eq) / 4 * BOND / (KE * 4)
odd = np.arange(1, 30, 2)
root = np.sqrt(odd[:, None]**2 + odd[None, :]**2)
madelung_series = 12 * np.pi * np.sum(1 / np.cosh(np.pi * root / 2)**2)
assert abs(madelung - madelung_series) < 1e-9

# Equilibrium fixes V'(BOND); the exponential law then fixes V''(BOND).
trans = -madelung * 4 * KE / (6 * BOND**3)         # V'/r
longi = -trans * BOND / RANGE                      # V''
prefactor = longi * RANGE**2 * np.exp(BOND / RANGE)


def crystal_energy(amplitude):
    """Energy when Mg, O core, O shell move with the sign pattern of point X."""
    shift = np.repeat(np.reshape(amplitude, (3, 3)), 4, axis=0)
    pos = equilibrium + x_sign[:, None] * shift
    dist = distances(pos)
    repulsion = prefactor * np.exp(-dist[:, :4, 8:12][bonds] / RANGE).sum()
    spring = 0.5 * SPRING * np.sum((pos[4:8] - pos[8:12])**2)
    return coulomb_energy(pos, dist) + repulsion + spring


# ---------- harmonic force matrix at wavevector q from Ewald sums
points = integer_grid(4)
recips = integer_grid(8)
parity = recips % 2
recips = recips[(parity[:, 0] == parity[:, 1]) & (parity[:, 1] == parity[:, 2])]


def dipole_sum(q, same):
    """Sum over one sublattice of exp(iq.r) times second derivatives of 1/r."""
    keep = points.sum(1) % 2 == (0 if same else 1)
    r = BOND * points[keep]
    r = r[norm(r, axis=1) > 1e-9]
    x = norm(r, axis=1)
    gauss = 2 * ETA / np.sqrt(np.pi) * np.exp(-(ETA * x)**2)
    first = -erfc(ETA * x) / x**2 - gauss / x
    second = 2 * erfc(ETA * x) / x**3 + 2 * gauss / x**2 + 2 * ETA**2 * gauss
    phase = np.cos(r @ q)
    total = np.sum(phase * first / x) * I3
    total = total + (r * (phase * (second - first / x) / x**2)[:, None]).T @ r
    k = 2 * np.pi / LATTICE * recips - q
    k2 = (k**2).sum(1)
    ok = k2 > 1e-12
    sign = np.ones(len(k)) if same else (-1.0) ** recips[:, 0]
    w = -4 * np.pi / VOLUME * np.exp(-k2[ok] / (4 * ETA**2)) / k2[ok] * sign[ok]
    total = total + (k[ok] * w[:, None]).T @ k[ok]
    if same:
        total = total + 4 * ETA**3 / (3 * np.sqrt(np.pi)) * I3
    return total


GAMMA = np.zeros(3)
static_sum = {s: dipole_sum(GAMMA, s) for s in (True, False)}
for s in (True, False):                            # Lorentz local field
    assert np.allclose(static_sum[s], 4 * np.pi / (3 * VOLUME) * I3, atol=1e-9)


def force_matrix(q, spring=SPRING):
    sums = {s: dipole_sum(q, s) for s in (True, False)}
    f = np.zeros((3, 3, 3, 3))                     # particle, particle, xyz, xyz
    site = [0, 1, 1]
    for i in range(3):
        for j in range(3):
            same = site[i] == site[j]
            strength = KE * CHARGE[i] * CHARGE[j]
            f[i, j] -= strength * sums[same]
            f[i, i] += strength * static_sum[same]
    for axis in range(3):
        along = np.outer(I3[axis], I3[axis])
        bond = 2 * (longi * along + trans * (I3 - along))
        f[0, 0] += bond
        f[2, 2] += bond
        f[0, 2] -= bond * np.cos(q[axis] * BOND)
        f[2, 0] -= bond * np.cos(q[axis] * BOND)
    f[1, 1] += spring * I3
    f[2, 2] += spring * I3
    f[1, 2] -= spring * I3
    f[2, 1] -= spring * I3
    return f.transpose(0, 2, 1, 3).reshape(9, 9)


def split(f, n=6):
    return f[:n, :n], f[:n, n:], f[n:, n:]


def schur(f, n=6):
    a, b, c = split(f, n)
    return a - b @ inv(c) @ b.conj().T


def dynamical(phi, mass=MASS):
    return phi / np.sqrt(np.outer(mass, mass))


ride = np.vstack([np.eye(6), np.hstack([np.zeros((3, 3)), I3])])


def three_spectra(q):
    f = force_matrix(q)
    return [eigvalsh(dynamical(p)) for p in (schur(f), ride.T @ f @ ride, f[:6, :6])]


# ---------- test: force matrix against finite differences of the energy at X
X_POINT = 2 * np.pi / LATTICE * np.array([1.0, 0, 0])
L_POINT = np.pi / LATTICE * np.ones(3)
STEP = 0.004
e0 = crystal_energy(np.zeros(9))
unit = STEP * np.eye(9)
hessian = np.zeros((9, 9))
for i in range(9):
    hessian[i, i] = (crystal_energy(unit[i]) + crystal_energy(-unit[i]) - 2 * e0) / STEP**2
    for j in range(i):
        mixed = (crystal_energy(unit[i] + unit[j]) + crystal_energy(-unit[i] - unit[j])
                 - crystal_energy(unit[i] - unit[j]) - crystal_energy(unit[j] - unit[i]))
        hessian[i, j] = hessian[j, i] = mixed / (4 * STEP**2)
f_x = force_matrix(X_POINT)
hessian_error = abs(hessian / 4 - f_x).max()
assert hessian_error < 5e-3                        # quartic terms at this step

# ---------- test: Schur complement against numerical relaxation of the shells
core_move = STEP * np.array([1.0, 0.5, -0.3, -0.6, 0.8, 0.4])
relaxed = minimize(lambda y: crystal_energy(np.concatenate([core_move, STEP * y])) - e0,
                   [0.5, 0.5, 0.5], method="Nelder-Mead",
                   options=dict(xatol=1e-4, fatol=1e-10, maxiter=400)).fun
frozen_energy = crystal_energy(np.concatenate([core_move, np.zeros(3)])) - e0
relaxed_formula = 2 * core_move @ schur(f_x) @ core_move
frozen_formula = 2 * core_move @ f_x[:6, :6] @ core_move
assert abs(relaxed / relaxed_formula - 1) < 2e-3
assert abs(frozen_energy / frozen_formula - 1) < 2e-3

# ---------- test: general theorem on random stable complex Hermitian models
rng = np.random.default_rng(7)
for trial in range(200):
    g = rng.normal(size=(8, 8)) + 1j * rng.normal(size=(8, 8))
    f = g @ g.conj().T
    a, b, c = split(f, 5)
    mass = rng.uniform(1, 50, 5)
    phi = schur(f, 5)
    low = eigvalsh(dynamical(phi, mass))
    high = eigvalsh(dynamical(a, mass))
    assert low[0] > 0 and np.all(low <= high + 1e-10)
    assert np.all(low[3:] >= high[:2] - 1e-10)
    assert abs((high - low).sum() - np.trace(b @ inv(c) @ b.conj().T / mass[:, None])) < 1e-8
    slave = rng.normal(size=(3, 5)) + 1j * rng.normal(size=(3, 5))
    t = np.vstack([np.eye(5), slave])
    gap = slave + inv(c) @ b.conj().T
    constrained = t.conj().T @ f @ t
    assert np.allclose(constrained, phi + gap.conj().T @ c @ gap, atol=1e-7)
    assert np.all(low <= eigvalsh(dynamical(constrained, mass)) + 1e-10)

# ---------- test: inequalities on a mesh; thermal bond fluctuation at 300 K
TEMPERATURE = 300.0
basis = 2 * np.pi / LATTICE * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
fractions = (np.arange(4) + 0.5) / 4
mesh = [np.array([i, j, k]) @ basis for i in fractions for j in fractions for k in fractions]
min_shell, min_square, ratio_frozen, ratio_rigid, bond_var = np.inf, np.inf, 0, 0, 0
for q in mesh:
    f = force_matrix(q)
    a, b, c = split(f)
    square, vectors = eigh(dynamical(schur(f)))
    frozen = eigvalsh(dynamical(a))
    rigid = eigvalsh(dynamical(ride.T @ f @ ride))
    min_shell = min(min_shell, eigvalsh(c)[0])
    min_square = min(min_square, square[0])
    assert min_shell > 0 and min_square > 0
    assert np.all(square <= frozen + 1e-10) and np.all(square <= rigid + 1e-10)
    assert np.all(square[3:] >= frozen[:3] - 1e-10)
    ratio_frozen = max(ratio_frozen, np.sqrt(square / frozen).max())
    ratio_rigid = max(ratio_rigid, np.sqrt(square / rigid).max())
    cores = vectors / np.sqrt(MASS)[:, None]
    shells = -inv(c) @ b.T @ cores
    omega = np.sqrt(square) * THZ * 2 * np.pi * 1e12
    thermal = 1 / np.tanh(sc.hbar * omega / (2 * sc.k * TEMPERATURE))
    size = sc.hbar / (2 * omega * sc.atomic_mass) * thermal * 1e20
    stretch = abs(np.exp(1j * q[0] * BOND) * shells[0] - cores[0])**2
    bond_var += np.sum(size * stretch) / len(mesh)
stiffening = np.exp(bond_var / (2 * RANGE**2)) - 1

# ---------- test: long-wavelength dielectric screening of the LO mode
SMALL_Q = np.array([1e-4, 0, 0])
f_to, f_lo = force_matrix(GAMMA), force_matrix(SMALL_Q)
assert abs(f_to.reshape(9, 3, 3).sum(1)).max() < 1e-8      # rigid translation
pick = [0, 3, 6]                                   # x motion of the three particles
a, b, c = split(f_to[np.ix_(pick, pick)], 2)
field = 4 * np.pi * KE / VOLUME
eps_inf = 1 + field * CHARGE[2]**2 / c[0, 0]
born = CHARGE[:2] - b[:, 0] / c[0, 0] * CHARGE[2]
phi_lo = a - b @ b.T / c[0, 0] + field * np.outer(born, born) / eps_inf
assert np.allclose(phi_lo, schur(f_lo)[np.ix_([0, 3], [0, 3])], atol=1e-5)
assert abs(born.sum()) < 1e-8

# ---------- test: massless limit from diagonalization with finite shell mass
generic = np.array([0.31, 0.17, 0.42])
f_gen = force_matrix(generic)
massless = eigvalsh(dynamical(schur(f_gen)))
errors = []
for shell_mass in (1e-2, 1e-3):
    full = eigvalsh(dynamical(f_gen, np.append(MASS, [shell_mass] * 3)))
    errors.append(abs(full[:6] - massless).max())
assert abs(errors[0] / errors[1] - 10) < 0.2
electron = sc.m_e / sc.atomic_mass
shell_mass = abs(CHARGE[2]) * electron             # mass moved from core to shell
real_mass = np.concatenate([MASS[:3], MASS[3:] - shell_mass, [shell_mass] * 3])
full = eigvalsh(dynamical(f_x, real_mass))
inertia_shift = abs(np.sqrt(full[:6] / eigvalsh(dynamical(schur(f_x)))) - 1).max()
electronic = np.sqrt(full[6:]) * THZ * 1e12 * sc.h / sc.e

# ---------- test: a negative definite shell block reverses the inequality
# (q = 0 at zero macroscopic field)
WEAK = 1.0
f_weak = force_matrix(GAMMA, WEAK)
weak_c = eigvalsh(f_weak[6:, 6:])
weak_low = eigvalsh(dynamical(schur(f_weak)))
weak_frozen = eigvalsh(dynamical(f_weak[:6, :6]))
assert weak_c[-1] < 0 and np.all(weak_low >= weak_frozen - 1e-10)
assert weak_low[-1] > weak_frozen[-1] + 1e-3

# ---------- printed results
print(f"lattice constant {LATTICE:.2f} A, bond {BOND:.2f} A, cell volume {VOLUME:.3f} A^3")
print("charges Mg core, O core, O shell (e):", CHARGE)
print(f"masses Mg, O (u): {MASS[0]:.3f} {MASS[3]:.3f}")
print(f"core-shell spring {SPRING:.1f} eV/A^2, repulsion range {RANGE:.2f} A")
print(f"Madelung constant {madelung:.6f}; by series {madelung_series:.6f}")
print(f"bond stiffness V'' {longi:.4f}, V'/r {trans:.4f} eV/A^2")
print(f"X: largest force-matrix error vs finite differences {hessian_error:.1e} eV/A^2")
print(f"X: relaxed-shell energy {relaxed*1e6:.2f}, formula {relaxed_formula*1e6:.2f} ueV/8-ion cell")
print(f"X: frozen-shell energy {frozen_energy*1e6:.2f}, formula {frozen_formula*1e6:.2f} ueV/8-ion cell")
print("q->0, x motion, zero macroscopic field (eV/A^2):")
print(f"  A: MgMg {a[0,0]:.4f}, MgO {a[0,1]:.4f}, OO {a[1,1]:.4f}")
print(f"  B: Mg-shell {b[0,0]:.4f}, O-shell {b[1,0]:.4f}; C: {c[0,0]:.4f}")
phi_to = a - b @ b.T / c[0, 0]
print(f"  Phi: MgMg {phi_to[0,0]:.4f}, MgO {phi_to[0,1]:.4f}, OO {phi_to[1,1]:.4f}")
print(f"  Phi with longitudinal field: MgMg {phi_lo[0,0]:.4f}")
print(f"electronic dielectric constant {eps_inf:.4f}")
print(f"Born charges Mg, O (e): {born[0]:.4f} {born[1]:.4f}")
for name, q in (("q->0 along x", SMALL_Q), ("X", X_POINT), ("L", L_POINT)):
    spectra = three_spectra(q)
    assert spectra[0][0] > -1e-9
    assert all(np.all(spectra[0] <= s + 1e-9) for s in spectra[1:])
    print(f"{name}: sorted frequencies (THz)")
    for label, s in zip(("adiabatic", "rigid ion", "frozen   "), spectra):
        print("  " + label, " ".join(f"{v:6.2f}" for v in np.sqrt(np.maximum(s, 0)) * THZ))
print(f"mesh of {len(mesh)} wavevectors: smallest C eigenvalue {min_shell:.3f} eV/A^2")
print(f"mesh: lowest adiabatic frequency {np.sqrt(min_square)*THZ:.3f} THz")
print(f"mesh: largest ratio adiabatic/frozen {ratio_frozen:.5f}")
print(f"mesh: largest ratio adiabatic/rigid ion {ratio_rigid:.5f}")
print(f"shell-mass test: masses 0.01, 0.001 u, error ratio {errors[0]/errors[1]:.3f}")
print(f"shell inertia {shell_mass/electron:.1f} electron masses: X shift {inertia_shift*1e6:.2f} ppm")
print(f"shell excitation energies at X {electronic[0]:.2f} to {electronic[-1]:.2f} eV")
print(f"bond-length rms fluctuation at {TEMPERATURE:.0f} K: {np.sqrt(bond_var):.4f} A")
print(f"rise of V'' averaged over this Gaussian length fluctuation alone {100*stiffening:.2f} %")
second = np.exp(-(np.sqrt(2) - 1) * BOND / RANGE)
print(f"second-neighbour V'' by same law, relative to first {100*second:.2f} %")
print(f"weak spring {WEAK:.1f} eV/A^2, q=0, zero macroscopic field: C {weak_c[0]:.4f} eV/A^2")
print(f"weak spring, zero macroscopic field: top squared frequency stationary {weak_low[-1]*THZ**2:.1f} THz^2")
print(f"weak spring, zero macroscopic field: top squared frequency frozen {weak_frozen[-1]*THZ**2:.1f} THz^2")
print("all tests passed")
```

Output:

```
lattice constant 4.20 A, bond 2.10 A, cell volume 18.522 A^3
charges Mg core, O core, O shell (e): [ 2.   0.5 -2.5]
masses Mg, O (u): 24.305 15.999
core-shell spring 35.0 eV/A^2, repulsion range 0.30 A
Madelung constant 1.747565; by series 1.747565
bond stiffness V'' 12.6804, V'/r -1.8115 eV/A^2
X: largest force-matrix error vs finite differences 1.2e-03 eV/A^2
X: relaxed-shell energy 1276.02, formula 1276.02 ueV/8-ion cell
X: frozen-shell energy 1879.05, formula 1879.04 ueV/8-ion cell
q->0, x motion, zero macroscopic field (eV/A^2):
  A: MgMg 5.0889, MgO -3.2565, OO 34.1859
  B: Mg-shell -1.8323, O-shell -30.9294; C: 32.7617
  Phi: MgMg 4.9864, MgO -4.9864, OO 4.9864
  Phi with longitudinal field: MgMg 16.7909
electronic dielectric constant 2.8637
Born charges Mg, O (e): 1.8602 -1.8602
q->0 along x: sorted frequencies (THz)
  adiabatic   0.00   0.00   0.00  11.24  11.24  20.62
  rigid ion   0.00   0.00   0.00  11.35  11.35  33.45
  frozen      6.91   6.91  20.06  22.93  22.93  24.52
X: sorted frequencies (THz)
  adiabatic   9.34   9.34  12.80  12.80  14.30  15.92
  rigid ion  10.28  10.28  13.51  13.51  14.36  24.37
  frozen     10.10  10.10  15.74  23.25  23.25  24.85
L: sorted frequencies (THz)
  adiabatic   8.31   8.31   9.89   9.89  15.82  20.21
  rigid ion   8.31   8.31  10.25  10.25  20.21  24.90
  frozen      8.31   8.31  20.21  22.89  22.89  23.58
mesh of 64 wavevectors: smallest C eigenvalue 33.174 eV/A^2
mesh: lowest adiabatic frequency 2.908 THz
mesh: largest ratio adiabatic/frozen 0.99068
mesh: largest ratio adiabatic/rigid ion 0.99936
shell-mass test: masses 0.01, 0.001 u, error ratio 9.996
shell inertia 2.5 electron masses: X shift 21.46 ppm
shell excitation energies at X 11.39 to 15.04 eV
bond-length rms fluctuation at 300 K: 0.0704 A
rise of V'' averaged over this Gaussian length fluctuation alone 2.79 %
second-neighbour V'' by same law, relative to first 5.51 %
weak spring 1.0 eV/A^2, q=0, zero macroscopic field: C -1.2383 eV/A^2
weak spring, zero macroscopic field: top squared frequency stationary 197.6 THz^2
weak spring, zero macroscopic field: top squared frequency frozen 74.0 THz^2
all tests passed
```
